# The Peierls gap of trans-polyacetylene in the Su-Schrieffer-Heeger model

A half-filled chain with equal bonds has a band without a gap. If the bonds alternate between strong and weak, a gap opens at the Fermi level and the occupied states move down, while the lattice pays elastic energy. The derivation below finds the alternation at which the sum of the two energies is smallest, the gap that results, and the width of a wall between the two possible patterns of alternation.

## 1. Premises and conventions

The chain is a ring of $N$ CH units, numbered by $n$, with $N$ a multiple of 4 and $N\to\infty$. The projected spacing of neighbouring units along the chain axis is $a$. The model rests on these premises:

1. Each unit contributes one $\pi$ orbital and one electron. The orbitals are orthonormal, and energies are measured from the orbital energy.
2. Electrons hop between nearest neighbours and do not interact with each other. Each state holds two electrons of opposite spin.
3. The units are displaced along the axis by static, classical amounts $u_n$. The hopping amplitude depends linearly on the change of spacing:
$$t_{n+1,n}=t_0-\alpha\,(u_{n+1}-u_n),\qquad t_0,\alpha>0 .$$
4. The remaining bonds act as springs with energy $\tfrac{K}{2}\sum_n(u_{n+1}-u_n)^2$.
5. The temperature is zero.

A stationary state with amplitudes $\psi_n$ obeys
$$E\psi_n=-t_{n+1,n}\psi_{n+1}-t_{n,n-1}\psi_{n-1}. \tag{1}$$

The uniform distortion considered first is $u_n=(-1)^n u$ with $u\ge 0$. Then $u_{n+1}-u_n=-2(-1)^n u$, so that
$$t_{n+1,n}=t_0+(-1)^n\frac{D}{2},\qquad D=4\alpha u. \tag{2}$$
Strong and weak bonds alternate. The range considered is $0\le D\le 2t_0$, in which no hopping amplitude changes sign.

## 2. The bands

The repeat length is now $2a$, with two units per cell. Bloch's theorem allows the form $\psi_n=A\,e^{ikna}$ for even $n$ and $\psi_n=B\,e^{ikna}$ for odd $n$, with $-\pi/2a<k\le\pi/2a$. Inserting this form into (1) gives
$$EA=-h(k)B,\qquad EB=-h^*(k)A,$$
$$h(k)=\Big(t_0+\frac D2\Big)e^{ika}+\Big(t_0-\frac D2\Big)e^{-ika}=2t_0\cos ka+iD\sin ka .$$
Eliminating $B$ gives $E^2=|h|^2$, and therefore
$$E_\pm(k)=\pm\sqrt{4t_0^2\cos^2ka+D^2\sin^2ka}. \tag{3}$$

The square of the energy can be written as $D^2+(4t_0^2-D^2)\cos^2ka$. Its smallest value is $D^2$, reached at $ka=\pi/2$. The two bands are thus separated by
$$E_g=2D. \tag{4}$$

There are $N/2$ values of $k$, so the lower band holds $N$ electrons. With one electron per unit the lower band is full and the upper band is empty.

## 3. Total energy per unit

The allowed $k$ values are spaced by $2\pi/(Na)$. Summing the lower band over both spins and dividing by $N$ gives the electronic energy per unit:
$$e_{\rm el}=-\frac{2}{N}\,\frac{Na}{2\pi}\int_{-\pi/2a}^{\pi/2a}|E_\pm(k)|\,dk=-\frac{2}{\pi}\int_0^{\pi/2}\sqrt{4t_0^2\cos^2\theta+D^2\sin^2\theta}\;d\theta ,$$
where $\theta=ka$ and the evenness of the integrand was used.

Each spring changes its length by $2u$ in magnitude, and there is one spring per unit. The elastic energy per unit is
$$e_{\rm lat}=\frac K2(2u)^2=2Ku^2=\frac{KD^2}{8\alpha^2}.$$

Two dimensionless quantities simplify the sum:
$$z=\frac{D}{2t_0},\qquad \lambda=\frac{2\alpha^2}{\pi t_0K}. \tag{5}$$
With them $KD^2/(8\alpha^2)=Kt_0^2z^2/(2\alpha^2)=t_0z^2/(\pi\lambda)$, and the total energy per unit becomes
$$e(z)=\frac{t_0}{\pi}\left[-4I(z)+\frac{z^2}{\lambda}\right],\qquad I(z)=\int_0^{\pi/2}\sqrt{\cos^2\theta+z^2\sin^2\theta}\;d\theta. \tag{6}$$

## 4. The condition for a minimum

Differentiating under the integral for $z>0$ gives $I'(z)=zJ(z)$ with
$$J(z)=\int_0^{\pi/2}\frac{\sin^2\theta\,d\theta}{\sqrt{\cos^2\theta+z^2\sin^2\theta}} .$$
The slope of the total energy is then
$$e'(z)=\frac{4t_0z}{\pi}\left[\frac{1}{2\lambda}-J(z)\right]. \tag{7}$$

The integrand of $J$ falls as $z$ rises, for every $\theta$ in $(0,\pi/2]$. Hence $J$ is strictly decreasing. At $z=1$ it equals $\int_0^{\pi/2}\sin^2\theta\,d\theta=\pi/4$, and Section 5 shows that it grows without bound as $z\to0$. For $\lambda<2/\pi$ the equation
$$J(z)=\frac{1}{2\lambda} \tag{8}$$
therefore has one root between 0 and 1. By (7), the energy falls for $z$ below the root and rises above it, so the root is the minimum. The chain with equal bonds, $z=0$, is unstable however small $\lambda>0$ is. This is the Peierls instability of the model.

For numerical work $J$ can be expressed by complete elliptic integrals. With $m=1-z^2$ the radicand is $1-m\sin^2\theta$. Define
$$\mathcal K(m)=\int_0^{\pi/2}\frac{d\theta}{\sqrt{1-m\sin^2\theta}},\qquad \mathcal E(m)=\int_0^{\pi/2}\sqrt{1-m\sin^2\theta}\;d\theta .$$
Writing $\sin^2\theta=[1-(1-m\sin^2\theta)]/m$ in the numerator gives, for $0<z<1$,
$$J(z)=\frac{\mathcal K(m)-\mathcal E(m)}{m},\qquad I(z)=\mathcal E(m). \tag{9}$$

## 5. Weak coupling: the closed formula

For small $\lambda$ the right side of (8) is large, so $z$ is small. The behaviour of $J$ for $z\to0$ is needed. The substitution $s=\cos\theta$ gives
$$J(z)=\int_0^1\frac{\sqrt{1-s^2}}{\sqrt{z^2+(1-z^2)s^2}}\,ds .$$
Split the numerator as $\sqrt{1-s^2}=1-\big(1-\sqrt{1-s^2}\big)$.

**First part.** The integral is elementary:
$$\int_0^1\frac{ds}{\sqrt{z^2+(1-z^2)s^2}}=\frac{1}{\sqrt{1-z^2}}\ln\frac{1+\sqrt{1-z^2}}{z}=\ln\frac2z+o(1),$$
where $o(1)$ stands for terms that vanish as $z\to0$.

**Second part.** The denominator is at least $s$, because $z^2+(1-z^2)s^2=s^2+z^2(1-s^2)$. The integrand is thus bounded by $(1-\sqrt{1-s^2})/s$, which is integrable. By dominated convergence the limit can be taken inside the integral. With $s=\sin\varphi$,
$$\int_0^1\frac{1-\sqrt{1-s^2}}{s}\,ds=\int_0^{\pi/2}\tan\frac\varphi2\,\cos\varphi\,d\varphi=\int_0^{\pi/2}\Big(\sin\varphi-\tan\frac\varphi2\Big)d\varphi=1-\ln2 .$$
The middle step uses $\tan(\varphi/2)(1+\cos\varphi)=\sin\varphi$.

Subtracting the second part from the first gives
$$J(z)=\ln\frac4z-1+o(1). \tag{10}$$

Inserting this into (8) yields $\ln(4/z)=1+1/(2\lambda)$ to leading order. Since $D=2t_0z$,
$$\boxed{\,D\simeq 8t_0\exp\!\left[-\Big(1+\frac{1}{2\lambda}\Big)\right],\qquad E_g=2D\,} \tag{11}$$
The sign $\simeq$ means that the ratio of the two sides tends to 1 as $\lambda\to0$.

**Energy gained.** Integrating $I'=zJ$ from $I(0)=1$ with (10) gives
$$I(z)-1=\frac{z^2}{2}\left[\ln\frac4z-\frac12+o(1)\right].$$
At the minimum, $\ln(4/z)=1+1/(2\lambda)+o(1)$. Equation (6) then gives
$$e(z)-e(0)\simeq\frac{t_0z^2}{\pi}\left[-2\Big(\frac12+\frac1{2\lambda}\Big)+\frac1\lambda\right]=-\frac{t_0z^2}{\pi}=-\frac{D^2}{4\pi t_0}. \tag{12}$$
The terms in $1/\lambda$ cancel, and the energy gained per unit is quadratic in the gap.

## 6. The wall between the two patterns

Replacing $u$ by $-u$ exchanges strong and weak bonds and leaves the total energy unchanged. The chain has two ground states, with $+D$ and $-D$. A soliton is a wall that joins them.

### Continuum equations

Let the alternation vary slowly along the chain:
$$t_{n+1,n}=t_0+(-1)^n\,\frac{\Delta(x)}{2},$$
with $\Delta$ taken at the centre of the bond. Near $k=\pi/2a$, write $\psi_{2m}=(-1)^mf(x)$ and $\psi_{2m+1}=(-1)^mg(x)$, with smooth $f$ and $g$. For an even site, (1) reads
$$Ef(x)=-\Big(t_0+\frac\Delta2\Big)g(x+a)+\Big(t_0-\frac\Delta2\Big)g(x-a).$$
The continuum model keeps terms up to first order, counting both $\Delta/t_0$ and each factor $a\,d/dx$ as one order. Odd sites are treated in the same way. With $w=2t_0a$ the result is
$$Ef=-(w\partial_x+\Delta)\,g,\qquad Eg=(w\partial_x-\Delta)\,f. \tag{13}$$
For constant $\Delta=D$, plane waves $e^{iqx}$ give $E=\pm\varepsilon_q$ with $\varepsilon_q=\sqrt{D^2+w^2q^2}$.

### Condition on the profile

By (2) and premise 4, the elastic energy is $\int \frac{dx}{a}\,\frac{K\Delta^2}{8\alpha^2}$. With $\int(|f|^2+|g|^2)\,dx=1$, first-order perturbation theory applied to (13) gives $\delta E/\delta\Delta(x)=-2\,{\rm Re}(f^*g)$ for each state. Two electrons occupy each state of the lower band, so the total energy is stationary if
$$\frac{K}{4\alpha^2a}\,\Delta(x)=4\sum_{\rm lower\ band}{\rm Re}(f^*g). \tag{14}$$
The sum runs over $|q|<\Lambda$. The cutoff $\Lambda$ belongs to the continuum model and is the same for the uniform chain and for the wall.

**Uniform chain.** For $E=-\varepsilon_q$ the second equation of (13) gives $g=(D-iwq)f/\varepsilon_q$, hence $|g|=|f|$. States normalised to $\delta(q-q')$ have $|f|^2=1/(4\pi)$. Equation (14) becomes
$$\frac{K}{4\alpha^2a}=\frac1\pi\int_{-\Lambda}^{\Lambda}\frac{dq}{\sqrt{D^2+w^2q^2}}. \tag{15}$$
The integral equals $(2/w)\,{\rm arsinh}(w\Lambda/D)$. Condition (15) thus reads ${\rm arsinh}(w\Lambda/D)=1/(2\lambda)$, which fixes $\Lambda$ so that the continuum model has the same $D$ as the lattice.

**Wall.** Try
$$\Delta(x)=D\tanh\frac x\xi .$$
Eliminating $g$ from (13) gives
$$E^2f=-w^2f''+\big(\Delta^2+w\Delta'\big)f,\qquad \Delta^2+w\Delta'=D^2+\Big(\frac{wD}{\xi}-D^2\Big){\rm sech}^2\frac x\xi .$$
The position-dependent term vanishes if
$$\boxed{\,\xi=\frac wD=\frac{2t_0a}{D}\,} \tag{16}$$
With this width $f$ is a plane wave with $E^2=\varepsilon_q^2$. In the lower band
$$g=\frac{\Delta(x)-iwq}{\varepsilon_q}\,f .$$

The normalisation follows by integration by parts. Since $-(w\partial_x+\Delta)$ is the adjoint of $w\partial_x-\Delta$, the overlap of two $g$ functions equals that of the corresponding $f$ functions. Again $|f|^2=1/(4\pi)$, and
$${\rm Re}(f^*g)=\frac{\Delta(x)}{4\pi\varepsilon_q}.$$
Both sides of (14) are now proportional to $\Delta(x)$. Cancelling this factor leaves (15), which already holds. The tanh profile with the width (16) is therefore stationary at every point.

One bound state remains, at $E=0$. It has $f=0$ and $(w\partial_x+\Delta)g=0$, hence $g\propto{\rm sech}(x/\xi)$. It lies at the middle of the gap. Because $f^*g=0$, it adds nothing to (14), whether it holds zero, one or two electrons.

## 7. Numerical illustration

For trans-polyacetylene take the assumed model parameters $t_0=$ 2.5 eV, $\alpha=$ 4.1 eV/Å and $K=$ 21 eV/Å². The results are those of the model with these parameters.

Equation (5) gives $\lambda=$ 0.204, which is below $2/\pi$, and $1/(2\lambda)=$ 2.45. The closed formula (11) then gives
$$D=8t_0\exp\!\left[-\Big(1+\frac1{2\lambda}\Big)\right]=\text{0.633 eV}.$$

The table compares the closed formulas with the numerical root of (8), found by means of (9). The energy gained in the last column comes from (6). Both columns use $u=D/(4\alpha)$ and $\xi/a=2t_0/D$.

| Quantity | Closed formula | Numerical root |
|---|---|---|
| $D$ (eV) | 0.633 | 0.650 |
| Gap $2D$ (eV) | 1.27 | 1.30 |
| Displacement $u$ (pm) | 3.86 | 3.97 |
| Energy gained per unit (meV) | 12.8 | 13.1 |
| Soliton width $\xi/a$ | 7.90 | 7.69 |

The closed formula puts the gap 2.7 percent below the numerical minimum. The model chain thus has a Peierls gap of 1.30 eV, and its bond alternation reverses over a length $\xi$ of 7.7 spacings.